# Exact midpoint formula for the Hartree-Fock orbital-interaction energy

One way to divide the orbital-interaction energy of a metal-ligand bond into sigma and pi contributions is to contract the density change on bond formation with a Fock matrix. One has to decide whether to take that of the separate fragments' frozen density, that of the finished complex, or one in between, and whether a correction must then be carried along. For the CuCO⁺ ion treated below, the first choice gives $-0.018$ hartree and the second $-0.050$ hartree, while the true energy change from the frozen density to the complex is $-0.034$ hartree. For Hartree-Fock energies, the Fock matrix built from the average of the two densities gives this value with no correction.

## Setting and assumptions

The nuclei, the finite basis and the Hamiltonian are the same for both densities. Hartree atomic units are used. The Hamiltonian has one-body and two-body terms and a constant nuclear repulsion $V_{nn}$. In orthonormal spin orbitals,

$$\hat H=\sum_{pq}h_{pq}a_p^\dagger a_q+\tfrac14\sum_{pqrs}W_{pqrs}\,a_p^\dagger a_q^\dagger a_s a_r+V_{nn},$$

where $W_{pqrs}=\langle pq|rs\rangle-\langle pq|sr\rangle$ changes sign when $p,q$ or $r,s$ are exchanged. The density matrix is $\gamma_{pq}=\langle a_q^\dagger a_p\rangle$.

## Lemma 1: the energy is quadratic in the density matrix

For every determinant,

$$E[\gamma]=\mathrm{Tr}[h\gamma]+\tfrac12\mathrm{Tr}[\gamma G(\gamma)]+V_{nn},\qquad G(\gamma)_{pr}=\sum_{qs}W_{pqrs}\gamma_{sq}.$$

The map $G$ is linear, and $\mathrm{Tr}[A\,G(B)]=\mathrm{Tr}[B\,G(A)]$.

**Proof.** Let the occupied orbitals have coefficients $C_{pi}$ and annihilation operators $b_i$. Acting on the determinant, $a_p$ may be replaced by $\sum_i C_{pi}b_i$, since annihilators of empty orbitals give zero. The same holds for $a_p^\dagger$ acting to the left. Hence $\gamma=CC^\dagger$. For occupied orbitals,

$$\langle b_i^\dagger b_j^\dagger b_l b_k\rangle=\delta_{ik}\delta_{jl}-\delta_{il}\delta_{jk},$$

because the two electrons removed must be put back, directly or exchanged. Multiplying by the coefficients and summing gives

$$\langle a_p^\dagger a_q^\dagger a_s a_r\rangle=\gamma_{rp}\gamma_{sq}-\gamma_{sp}\gamma_{rq}.$$

In the second term rename $r\leftrightarrow s$ and use $W_{pqsr}=-W_{pqrs}$. It then equals the first, so the factor $\tfrac14$ becomes $\tfrac12$:

$$\tfrac12\sum_{pqrs}W_{pqrs}\gamma_{rp}\gamma_{sq}=\tfrac12\mathrm{Tr}[\gamma G(\gamma)].$$

Linearity is visible in the definition of $G$. Two sign changes give $W_{pqrs}=W_{qpsr}$. Renaming $p\leftrightarrow q$, $r\leftrightarrow s$ in $\sum A_{rp}W_{pqrs}B_{sq}$ therefore interchanges $A$ and $B$. ∎

**Closed shells.** Let $P$ be the spin-summed density matrix in real, generally overlapping basis functions. Each spin carries $P/2$. The direct term sums over both spins and the exchange term over equal spins, so

$$E[P]=\mathrm{Tr}[hP]+\tfrac12\mathrm{Tr}[P\,G(P)]+V_{nn},\qquad G(P)=J(P)-\tfrac12K(P),$$

$$J_{\mu\nu}=\sum_{\lambda\sigma}(\mu\nu|\lambda\sigma)P_{\lambda\sigma},\qquad K_{\mu\nu}=\sum_{\lambda\sigma}(\mu\lambda|\nu\sigma)P_{\lambda\sigma}.$$

The symmetries $(\mu\nu|\lambda\sigma)=(\lambda\sigma|\mu\nu)$ and $(\mu\lambda|\nu\sigma)=(\lambda\mu|\sigma\nu)$ make this $G$ self-adjoint as well. The Fock matrix is $F(P)=h+G(P)$.

## Lemma 2: the frozen reference

Join the occupied orbitals of the two fragments as columns of $C$. Orbitals of different fragments overlap, so $M=C^TSC$ is not the unit matrix, $S$ being the basis overlap. If the columns are linearly independent, $\tilde C=CM^{-1/2}$ satisfies $\tilde C^TS\tilde C=1$, and its determinant has the density matrix

$$P_0=2\tilde C\tilde C^T=2CM^{-1}C^T.$$

It holds $N$ electrons, because $\mathrm{Tr}[P_0S]=2\,\mathrm{Tr}[M^{-1}M]=N$, and $P_0/2$ is idempotent in the metric $S$, because $P_0SP_0=4CM^{-1}MM^{-1}C^T=2P_0$. ∎

Let $P_1$ be the density matrix of the complex and $D=P_1-P_0$. The orbital-interaction energy is $E_{\rm orb}=E[P_1]-E[P_0]$. The earlier step, from separate fragments to $P_0$, contains their electrostatic interaction and Pauli repulsion and is not part of $E_{\rm orb}$. Nor is the energy needed to distort the fragments to their shapes in the complex.

## Theorem

$$\boxed{E[P_1]-E[P_0]=\mathrm{Tr}\!\left[D\,F\!\left(\frac{P_0+P_1}{2}\right)\right]}$$

There is no remainder, whatever the size of $D$.

**Proof.** Insert $P_1=P_0+D$ into the energy. The two cross terms $\tfrac12\mathrm{Tr}[P_0G(D)]$ and $\tfrac12\mathrm{Tr}[D\,G(P_0)]$ are equal by self-adjointness, so

$$E[P_1]-E[P_0]=\mathrm{Tr}[Dh]+\mathrm{Tr}[D\,G(P_0)]+\tfrac12\mathrm{Tr}[D\,G(D)]=\mathrm{Tr}[D\,F(P_0)]+q,$$

with $q=\tfrac12\mathrm{Tr}[D\,G(D)]$. No higher term exists, since $E$ is quadratic. The midpoint density is $P_0+D/2$, and linearity gives

$$F(P_0+D/2)=F(P_0)+\tfrac12G(D).$$

Contracting with $D$ reproduces both terms. ∎

The proof does not use self-consistency of $P_1$, so an unconverged density obeys the identity too. In the spin-orbital form $\gamma$ replaces $P$. If $\gamma$ is diagonal in spin, as in unrestricted Hartree-Fock, the trace is a sum over the two spins, each with its own density change and midpoint Fock matrix.

**Corollary.** Since $F(P_1)=F(P_0)+G(D)$, a mixture of the end matrices gives

$$\mathrm{Tr}[D\{(1-w)F(P_0)+wF(P_1)\}]=E_{\rm orb}+(2w-1)q.$$

For $q\neq0$ this is correct at $w=\tfrac12$ and at no other weight. The initial matrix errs by $-q$ and the final one by $+q$.

**A large change.** A random complex two-body Hamiltonian with three electrons in six spin orbitals was treated with explicit creation and annihilation operators. Two random determinants served as end states. The Frobenius norm of their density change was 1.57. The largest possible value is $\sqrt6\approx2.45$, because $\|\gamma_1-\gamma_0\|^2=2(3-\mathrm{Tr}[\gamma_0\gamma_1])$. The operator expectation values differed by 3.330635 model units, and the midpoint trace gave the same 3.330635. The initial Fock matrix gave 3.790, an error of 14% of the true change.

## Remark 1: the midpoint is not a determinant

In an orthonormal basis write $p=P/2$, so that $p_0^2=p_0$ and $p_1^2=p_1$. For $\bar p=(p_0+p_1)/2$,

$$\bar p^2-\bar p=\tfrac14(p_0+p_1+p_0p_1+p_1p_0)-\tfrac12(p_0+p_1)=-\tfrac14(p_1-p_0)^2.$$

This vanishes only if the densities coincide. The midpoint is thus an argument of the affine map $F$, not a state through which the molecule passes. Purifying it into a determinant before building $F$ would in general spoil the identity.

## Remark 2: weak bonds do not rescue the initial Fock matrix

One might expect the quadratic term $q$ to become negligible for a small density change. It does not when $P_1$ is self-consistent, as a model with one electron pair and two real orbitals shows.

Let $f$ be the occupied and $g$ the empty orbital of the complex, with energy gap $\Delta=\varepsilon_g-\varepsilon_f$. Let the reference pair occupy $f\cos\theta+g\sin\theta$. In the basis $(f,g)$,

$$D=2\begin{pmatrix}\sin^2\theta&-\sin\theta\cos\theta\\-\sin\theta\cos\theta&-\sin^2\theta\end{pmatrix}.$$

Self-consistency makes $F(P_1)$ diagonal, so the first-order part of $D$ drops out:

$$\mathrm{Tr}[D\,F(P_1)]=2\sin^2\theta\,(\varepsilon_f-\varepsilon_g)=-2\Delta\sin^2\theta.$$

To leading order $D=-2\theta X$, where $X$ has unit off-diagonal elements and zero diagonal. With $j=(ff|gg)$ and $k=(fg|fg)$, the Coulomb part of $\mathrm{Tr}[X\,G(X)]$ has four equal terms, $4k$. The exchange part is $-\tfrac12(2j+2k)$. Therefore

$$q=\tfrac12(4\theta^2)(4k-j-k)=2\theta^2(3k-j).$$

The corollary with $w=1$ gives $E_{\rm orb}=\mathrm{Tr}[D\,F(P_1)]-q$, and with $w=0$ it gives the initial trace as $E_{\rm orb}-q$:

$$E_{\rm orb}\simeq-2\theta^2(\Delta+3k-j),\qquad \mathrm{Tr}[D\,F(P_0)]\simeq-2\theta^2[\Delta+2(3k-j)].$$

Both are of order $\theta^2$. Their ratio tends to a constant that differs from one unless $j=3k$. For charge transfer between well separated orbitals $j$ falls only as the inverse distance and $k$ is much smaller, so $q$ is negative. It then represents the attraction between the transferred electron and the hole it leaves, and the initial Fock matrix misses part of the stabilization.

## Proposition: splitting the bond energy

Use the orthonormalized matrices $\tilde D=S^{1/2}DS^{1/2}$ and $\tilde F=S^{-1/2}F(\bar P)S^{-1/2}$, with $\bar P=(P_0+P_1)/2$. The inner factors cancel in the trace, so $E_{\rm orb}=\mathrm{Tr}[\tilde D\tilde F]$. If both densities have the symmetry of the molecule, the matrices are block diagonal and $E_{\rm orb}$ is the sum of the block traces.

Suppose also that each block holds the same number of occupied orbitals before and after. Then the nonzero eigenvalues of $\tilde D$ in that block occur in pairs $\pm v$.

**Proof.** Within the block let $d=p_1-p_0$ and $s=1-p_0-p_1$. Multiplying out with $p^2=p$ gives

$$ds=p_0p_1-p_1p_0=-sd,\qquad d^2+s^2=1.$$

If $dx=\lambda x$, then $d(sx)=-\lambda(sx)$, and $\|sx\|^2=(1-\lambda^2)\|x\|^2$. For $0<|\lambda|<1$ the vector $sx$ is nonzero, so $s$ maps the eigenspace of $\lambda$ one-to-one into that of $-\lambda$, and likewise back. Their dimensions agree. Equal ranks give $\mathrm{Tr}\,d=0$. The paired eigenvalues cancel in this trace, so $+1$ and $-1$ are equally frequent too. Finally $v=2\lambda$. ∎

With normalized eigenvectors $u_\pm$, each pair contributes

$$v\,(u_+^T\tilde Fu_+-u_-^T\tilde Fu_-).$$

This is the energy of moving $v$ electrons from $u_-$ to $u_+$ at the midpoint Fock matrix. The sum is exact. Calling a term donation or back-donation is an interpretation and needs information on where the two orbitals lie.

## Worked case: Cu⁺ and CO

The ion is linear, with Cu–C 3.8 bohr and C–O 2.1 bohr, both chosen and not optimized. The fragments are closed-shell Cu⁺ and CO. The level is restricted Hartree-Fock in the def2-TZVP basis. The total energies are

$$E[P_0]=-1751.462536,\qquad E[P_1]=-1751.496410\ \text{hartree},$$

so $E_{\rm orb}=-0.033874$ hartree, or $-88.9$ kJ/mol. The midpoint trace agrees with the unrounded energy difference to $3\times10^{-12}$ hartree. The quadratic term is $q=-0.016339$ hartree, and the one-ended traces follow from the corollary:

$$-0.033874+0.016339=-0.017535,\qquad -0.033874-0.016339=-0.050213,$$

which match the directly computed traces to rounding.

The negative sign of $q$ has a definite source. Its Coulomb part is the electrostatic self-energy of the density change and cannot be negative, so the exchange part must outweigh it. In the two-orbital model the same sign means $j>3k$.

With the C–O distance fixed and the smaller def2-SVP basis, the Cu–C distance was varied. Energies are in hartree.

| Cu–C (bohr) | $E_{\rm orb}$ | initial trace | ratio |
|---|---|---|---|
| 3.4 | −0.0488 | −0.0261 | 0.54 |
| 3.8 | −0.0329 | −0.0161 | 0.49 |
| 4.4 | −0.0201 | −0.0097 | 0.48 |

The midpoint trace reproduces $E_{\rm orb}$ at each distance to all six decimals printed in the check output. Over this range the initial trace stays near half the true value while $E_{\rm orb}$ falls by more than a factor of two. At longer distances the ratio rises, to 0.70 at 8 bohr and 0.78 at 10 bohr, where $E_{\rm orb}$ is only $-0.0006$ hartree. At 10 bohr this energy is mostly polarization of CO by the charge of the ion: a bare unit charge in place of Cu⁺ gives $-0.0005$ hartree, with a ratio of about 0.8. The ratio depends on the basis. With the more diffuse aug-cc-pVDZ and aug-cc-pVTZ bases the bare charge gives $-0.0006$ hartree and a ratio of about 0.7, so the initial Fock matrix still misses about 30% of this small energy.

In the larger basis the symmetry blocks give

$$E_{\rm orb}=\underbrace{-0.02382}_{\sigma}\underbrace{-0.01007}_{\pi}+\underbrace{0.00001}_{\delta\text{ and higher}}=-0.0339\ \text{hartree}.$$

Sigma rearrangement supplies 70% and pi rearrangement 30%. The leading sigma pair moves 0.256 electrons and contributes $-0.0164$ hartree, an average of $-0.064$ hartree per electron moved. The leading pair in each pi component moves 0.115 electrons and contributes $-0.0049$ hartree. (In def2-SVP the amounts moved are about 0.27 and 0.13 electrons.) These three pairs also account for most of the midpoint's departure from idempotency. By Remark 1 a pair adds $2(v/2)^2/4=v^2/8$ per spin, so they give $0.0082+2(0.00165)=0.0115$ of the computed 0.0138.

Löwdin populations indicate the direction of transfer. Copper gains 0.063 electrons in the sigma block and loses 0.016 in the pi block, which fits sigma donation with weak back-donation. The def2-SVP values are 0.101 and 0.024, so the signs persist but the amounts depend on the basis. They also depend on how the density is divided between the atoms: Mulliken populations in def2-TZVP give a sigma gain of 0.20 electrons. The pi loss is far below the 0.23 electrons moved by the two leading pi pairs. The two numbers need not agree, because $u_+$ and $u_-$ can each spread over both fragments. In the two-orbital model of Remark 2, $D$ has the eigenvalues $\pm2\sin\theta$, so $v=2|\sin\theta|$. If the reference orbital lies on one fragment and its orthogonal partner on the other, the population transferred is only $2\sin^2\theta=v^2/2$. Polarization inside the fragments also contributes to $v$. A bare unit charge in place of Cu⁺ at 3.8 bohr, acting on CO in its own def2-TZVP functions, already gives leading eigenvalues of 0.27 electrons in sigma and 0.08 in each pi component, with an energy of $-0.0295$ hartree. The bare charge lacks the copper electrons and their Pauli repulsion, so these numbers are not exact shares of the values for the complex. They do show that neither $v$ nor $E_{\rm orb}$ can be read as a measure of charge transfer alone.

**How far the numbers describe the real ion.** The frozen step costs 0.0108 hartree, so the interaction energy is $0.0108-0.0339=-0.0231$ hartree, or $-60.6$ kJ/mol. Going from def2-SVP to def2-TZVP shifts $E_{\rm orb}$ by $-0.0010$ hartree and the interaction energy by $+0.0008$ hartree. The later digits of $E_{\rm orb}$ therefore belong to the chosen basis. The sigma and pi shares depend on it too: they are 70% and 30% in def2-TZVP, but about 65% and 35% in def2-SVP. Removing the basis-set superposition error would weaken the interaction by 0.0004 hartree, and scalar relativity strengthens it by about 0.004 hartree. The large omission is electron correlation. At second-order perturbation theory (MP2) it adds $-0.030$ hartree, more than the whole Hartree-Fock interaction. This value is corrected for superposition error and correlates the copper 3s and 3p shells. It is uncertain by at least several thousandths of a hartree: in the same basis it is $-0.034$ without the superposition correction and $-0.029$ with the 3s and 3p shells frozen. Basis incompleteness and the error of second-order perturbation theory itself come on top. Together the def2-TZVP estimates, taken as additive, give about $-0.057$ hartree, close to 1.5 eV of binding. The geometry was not optimized and zero-point motion is absent, so this is an estimate of scale and not a prediction of the measured bond energy. In the def2-SVP scan the Hartree-Fock interaction is stronger at 4.4 than at 3.8 bohr, so 3.8 bohr is not its minimum. The identity holds regardless; what is limited is the mean-field description of the bond.

## Remark 3: where exactness ends

Define $e(\lambda)=E[P_0+\lambda D]$. For Hartree-Fock, $e'(\lambda)=\mathrm{Tr}[D\,F(P_0+\lambda D)]$ is linear in $\lambda$, and the midpoint rule integrates a linear function without error. For a general smooth functional, with $F$ now its derivative with respect to $P$, expand about $\lambda=\tfrac12$. Even derivatives cancel in the difference of the end values:

$$e(1)-e(0)=e'+\frac{e'''}{24}+\frac{e^{(5)}}{1920}+\cdots,$$

with derivatives taken at the midpoint. The Simpson combination of slopes is

$$\frac{e'(0)+4e'(\frac12)+e'(1)}6=e'+\frac{e'''}{24}+\frac{e^{(5)}}{1152}+\cdots.$$

It removes the third-derivative error and leaves a remainder $-e^{(5)}/2880$ at leading order, since $\frac1{1920}-\frac1{1152}=-\frac1{2880}$.

Kohn-Sham theory is such a case, because its exchange-correlation energy is not quadratic in the density. For a local functional (Slater exchange with VWN correlation), evaluated on the def2-SVP Hartree-Fock densities at 3.8 bohr, the midpoint remainder is $1.8\times10^{-5}$ hartree on the one integration grid used. That is 0.06% of the Hartree-Fock $E_{\rm orb}$ in the same basis. Simpson weights reduce its magnitude to $5\times10^{-7}$ hartree. When $D$ was scaled by $\tfrac14$ and then $\tfrac18$ about a fixed midpoint, the midpoint remainder fell with the power 3.00, as the $e'''$ term requires. For this functional and these two densities the midpoint rule is therefore a good approximation; for Hartree-Fock it is an identity.

The theorem also does not apply if the two energies use different nuclear positions or different one-body Hamiltonians, because the proof uses the same $h$ and the same $V_{nn}$ for both densities. Nor does it cover the MP2 contribution above, which is not part of the quadratic functional $E[P]$. The output of the main calculations follows.

## Values computed for the example and the checks

```
Random Hamiltonian, 3 electrons in 6 spin orbitals
norm of density change: 1.5663
energy change, operators: 3.330635 (model units)
trace, midpoint Fock: 3.330635 (model units)
trace, initial Fock: 3.790033 (model units)
CuCO+ RHF/def2-SVP scan, energies in hartree
R/bohr  E_orb direct  midpoint   initial F   E_int
3.4 -0.048758 -0.048758 -0.026104 -0.007186
3.8 -0.032872 -0.032872 -0.016106 -0.023871
4.4 -0.020124 -0.020124 -0.009729 -0.025612
CuCO+ RHF/def2-TZVP
Cu-C distance: 3.8 bohr
C-O distance: 2.1 bohr
basis functions: 107  electrons: 42
E of frozen reference: -1751.462536 hartree
E of complex: -1751.496410 hartree
frozen-step energy: 0.010792 hartree
E_orb, energy difference: -0.03387464 hartree
E_orb, midpoint trace: -0.03387464 hartree
absolute mismatch: 2.8e-12 hartree
trace with initial Fock: -0.017535 hartree
trace with final Fock: -0.050214 hartree
half Tr[D G(D)]: -0.016339 hartree
interaction energy: -0.023083 hartree
E_orb: -88.9 kJ/mol
interaction energy: -60.6 kJ/mol
midpoint idempotency defect, per spin: 0.01375
sigma part of E_orb: -0.023819 hartree
pi part of E_orb, both components: -0.010067 hartree
delta and higher part: 0.000012 hartree
leading pair eigenvalue, sigma: 0.2559 electrons
leading pair energy, sigma: -0.016448 hartree
leading pair eigenvalue, one pi component: 0.1149 electrons
leading pair energy, one pi component: -0.004863 hartree
Loewdin Cu gain, sigma, TZVP: 0.0632 electrons
Loewdin Cu gain, pi, TZVP: -0.0163 electrons
Loewdin Cu gain, sigma, SVP: 0.1011 electrons
Loewdin Cu gain, pi, SVP: -0.0241 electrons
E_orb shift, SVP to TZVP: -0.001003 hartree
E_int shift, SVP to TZVP: 0.000788 hartree
Local density functional on the SVP densities
midpoint remainder: 1.824e-05 hartree
Simpson remainder: -4.598e-07 hartree
observed order of midpoint remainder: 3.001
Neglected effects on the TZVP interaction energy
basis-set superposition error: 0.000375 hartree
MP2 correlation contribution: -0.030140 hartree
scalar-relativistic shift: -0.003668 hartree
```
